# Why a Minority-Spin Gap Lowers Magnetic Damping, and What Remains: test program

```python
# RESULT UNDER TEST
# Gilbert damping of a two-spin-band magnet with a minority-spin gap, for
# orbitals mixed so strongly that the elements of L are spread evenly over
# all pairs of levels. In an ordered crystal with narrow levels, same-spin
# pairs can weigh far less, and spin flips then dominate without a gap:
#   alpha = C [D_up^2 + 2 D_up D_dn F + D_dn^2 G],  C = pi xi^2 w / (4 s)
# xi: spin-orbit energy in H_so = (xi/2) L.sigma;  s: spin per cell / hbar
# w: N * mean |<a|L_i|b>|^2 = 0.4 / (magnetic atoms per cell) for d orbitals
# D_up, D_dn: states per eV, cell and spin (D_dn: outside the minority gap)
# F, G: thermal averages of the smeared minority density and of its square,
#       both relative to D_dn.  Gamma: Lorentzian half-width of the levels.
# The grain tests use hbar = 1 and the bandwidth as the unit of energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, zeta, expit

rng = np.random.default_rng(7)
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def d_orbital_momentum():
    """L_x, L_y, L_z (units of hbar) in the five real d orbitals."""
    m = np.arange(-2, 3)
    raising = np.zeros((5, 5), complex)
    for k in range(4):
        raising[k + 1, k] = np.sqrt(6 - m[k] * (m[k] + 1))
    lowering = raising.conj().T
    spherical = [(raising + lowering) / 2, (raising - lowering) / 2j,
                 np.diag(m).astype(complex)]
    real = np.zeros((5, 5), complex)
    real[0, 2] = 1
    for q in (1, 2):
        real[2 * q - 1, 2 - q] = 1 / np.sqrt(2)
        real[2 * q - 1, 2 + q] = (-1) ** q / np.sqrt(2)
        real[2 * q, 2 - q] = 1j / np.sqrt(2)
        real[2 * q, 2 + q] = -1j * (-1) ** q / np.sqrt(2)
    return [real.conj() @ L @ real.T for L in spherical]


L_atom = d_orbital_momentum()
assert all(np.abs(L.real).max() < 1e-12 for L in L_atom)
assert np.allclose(L_atom[0] @ L_atom[1] - L_atom[1] @ L_atom[0],
                   1j * L_atom[2])
w_one_atom = np.trace(L_atom[2] @ L_atom[2]).real / 25

# ---------- torque operator: commutator against its two-part form ----------
torque_commutator = sum(
    0.25j * np.kron(sigma[1] @ sigma[i] - sigma[i] @ sigma[1], L_atom[i])
    for i in range(3))
torque_two_parts = 0.5 * (np.kron(sigma[2], L_atom[0])
                          - np.kron(sigma[0], L_atom[2]))
assert np.allclose(torque_commutator, torque_two_parts)

# ---------- grain of strongly mixed d orbitals ----------
cells = 32
M = 5 * cells
xi_g = 0.02          # spin-orbit energy of the grain
t0 = 20.0            # duration of the Gaussian tilt pulse
u0 = 0.05            # peak tilt angle
rank = (np.arange(M) + 0.5) / M
e_up = rank - 0.75
e_dn_metal = rank - 0.25
e_dn_gapped = np.where(rank < 0.25, rank - 0.5, rank)   # gap -0.25..0.25


def mixed_momentum():
    a = rng.normal(size=(M, M))
    O = np.linalg.eigh(a + a.T)[1]
    return [1j * (O.T @ np.kron(np.eye(cells), L.imag) @ O) for L in L_atom]


def torque_matrix(L):
    return 0.25j * xi_g * sum(
        np.kron(sigma[1] @ sigma[i] - sigma[i] @ sigma[1], L[i])
        for i in range(3))


def golden_energy(levels, T, filled):
    """Energy absorbed from the pulse by first-order transitions."""
    omega = levels[~filled][:, None] - levels[filled][None, :]
    T2 = np.abs(T[np.ix_(~filled, filled)]) ** 2
    spectrum = 2 * np.pi * (u0 * t0) ** 2 * np.exp(-(omega * t0) ** 2)
    return np.sum(omega * T2 * spectrum)


def driven_energy(L, e_dn):
    """Tilt the exchange field in real time; return absorbed energy,
    the torque sum for the same grain, and the exact eigenstates."""
    H = np.diag(np.concatenate([e_up, e_dn])).astype(complex)
    H += 0.5 * xi_g * sum(np.kron(sigma[i], L[i]) for i in range(3))
    E, vec = np.linalg.eigh(H)
    n_fill = int(np.sum(e_up < 0) + np.sum(e_dn < 0))
    filled = np.arange(2 * M) < n_fill
    active = filled & (E > -0.4)      # deeper levels cannot reach E_F
    psi = vec[:, active].copy()
    dt = 1.25
    step = (vec * np.exp(-1j * E * dt)) @ vec.conj().T
    splitting = e_dn - e_up
    for t in np.arange(-4.5 * t0, 4.5 * t0 + dt / 2, dt):
        phi = u0 * np.exp(-t * t / (2 * t0 * t0))
        sn, cs = np.sin(phi / 2), np.cos(phi / 2)
        theta = splitting * sn * dt
        a = np.cos(theta)[:, None]
        b = 1j * np.sin(theta)[:, None]
        up, dn = psi[:M], psi[M:]
        psi = step @ np.vstack([(a - b * sn) * up + b * cs * dn,
                                b * cs * up + (a + b * sn) * dn])
    prob = np.abs(vec[:, ~filled].conj().T @ psi) ** 2
    absorbed = np.sum(prob * (E[~filled][:, None] - E[active][None, :]))
    T_exact = vec.conj().T @ torque_matrix(L) @ vec
    return absorbed, golden_energy(E, T_exact, filled), E, vec


L_grain = mixed_momentum()
dynamic_ratio = []
for e_dn in (e_dn_metal, e_dn_gapped):
    absorbed, golden, E_grain, vec_grain = driven_energy(L_grain, e_dn)
    dynamic_ratio.append(absorbed / golden)
    # finite pulse speed leaves a relative error of about 4.5/(t0*splitting)^2,
    # near 5 percent without the gap and 2 percent with it, plus scatter from
    # the finite number of level pairs
    assert abs(dynamic_ratio[-1] - 1) < 0.12

# minority admixture of majority states in the gap (gapped grain, last run)
near = np.abs(E_grain) < 0.06
admix_grain = np.mean(np.sum(np.abs(vec_grain[M:, near]) ** 2, axis=0))
inverse_square = 5 * ((1/0.25 - 1/0.5) + (1/0.25 - 1/1.0))
admix_formula = xi_g**2 * w_one_atom / 2 * inverse_square
assert abs(admix_grain / admix_formula - 1) < 0.2

# closed formula against the mean torque sum of many grains
sums = []
for _ in range(40):
    T = torque_matrix(mixed_momentum())
    row = []
    for e_dn in (e_dn_metal, e_dn_gapped):
        lev = np.concatenate([e_up, e_dn])
        row.append(golden_energy(lev, T, lev < 0))
    sums.append(row)
mean_sum = np.mean(sums, axis=0)
pulse = u0**2 * np.sqrt(np.pi) / (2 * t0)     # time integral of (dm/dt)^2
alpha_s_numeric = mean_sum / (cells * pulse)
alpha_s_closed = (np.pi * xi_g**2 * w_one_atom / 4
                  * np.array([(5 + 5)**2, 5**2]))
closed_ratio = alpha_s_numeric / alpha_s_closed
# statistical scatter of 40 grains: about 1.5 and 3 percent
assert abs(closed_ratio[0] - 1) < 0.07 and abs(closed_ratio[1] - 1) < 0.12


# ---------- are orbital elements even on a lattice with random hops? ----------
def lattice_evenness():
    side = 4
    n = side**3
    h = np.zeros((5 * n, 5 * n))
    site = np.arange(n).reshape(side, side, side)
    for i in range(n):
        a = rng.normal(size=(5, 5))
        h[5*i:5*i+5, 5*i:5*i+5] = (a + a.T) / np.sqrt(2)
    for axis in range(3):
        for i, j in zip(site.ravel(), np.roll(site, -1, axis).ravel()):
            hop = rng.normal(size=(5, 5))
            h[5*i:5*i+5, 5*j:5*j+5] = hop
            h[5*j:5*j+5, 5*i:5*i+5] = hop.T
    O = np.linalg.eigh(h)[1]
    L2 = (O.T @ np.kron(np.eye(n), L_atom[2].imag) @ O) ** 2 * n
    K = 5 * n
    c = slice(int(.45*K), int(.55*K))
    lo, hi = slice(int(.25*K), int(.35*K)), slice(int(.65*K), int(.75*K))
    size = c.stop - c.start
    same = L2[c, c].sum() / (size * (size - 1))
    return same / w_one_atom, L2[lo, hi].mean() / w_one_atom


even_same, even_far = np.mean([lattice_evenness() for _ in range(4)], axis=0)
assert 0.5 < even_same < 1.5 and 0.5 < even_far < 1.5

# ---------- LLG: energy loss and linewidth ----------
m_vec = np.array([0.36, 0.48, 0.8])
B_vec = np.array([0.2, -0.5, 1.1])
a_t = 0.07
cross = np.array([[0, -m_vec[2], m_vec[1]], [m_vec[2], 0, -m_vec[0]],
                  [-m_vec[1], m_vec[0], 0]])
m_dot = np.linalg.solve(np.eye(3) - a_t * cross, -np.cross(m_vec, B_vec))
assert np.isclose(B_vec @ m_dot, a_t * m_dot @ m_dot)

a_t = 0.005
fields = 1 + a_t * np.linspace(-6, 6, 6001)    # gamma = omega = 1
K = fields - 1j * a_t
matrices = np.empty((fields.size, 2, 2), complex)
matrices[:, 0, 0] = matrices[:, 1, 1] = -1j
matrices[:, 0, 1], matrices[:, 1, 0] = K, -K
drive = np.zeros((fields.size, 2, 1), complex)
drive[:, 1, 0] = -1
absorption = np.abs(np.linalg.solve(matrices, drive)[:, 0, 0].imag)
above = fields[absorption > absorption.max() / 2]
assert abs((above[-1] - above[0]) / (2 * a_t) - 1) < 0.02

# ---------- worked example: rough half-metallic Heusler parameters ----------
# Even spreading of the orbital elements is assumed here as well. An ordered
# crystal with this level width can depart from it strongly, so the channel
# shares, the floor and the suppression hold for the even model only.
kB = const.k / const.e
T_use = 300.0
kT = kB * T_use
xi, gap, gamma_w = 0.07, 0.6, 0.010     # eV
D_up, D_dn = 1.2, 4.0                   # 1/eV per cell and spin
moment, g_factor, atoms = 5.0, 2.0, 3
spin = moment / g_factor
w = w_one_atom / atoms
C = np.pi * xi**2 * w / (4 * spin)      # eV^2


def edge_fraction(d, width=gamma_w):
    z = 0.5 + (width + 1j * d) / (2 * np.pi * kT)
    return 0.5 - digamma(z).imag / np.pi


def F_factor(x, width=gamma_w):
    return edge_fraction(gap/2 - x, width) + edge_fraction(gap/2 + x, width)


def smeared(e, x):
    """Minority density / D_dn at energy e from E_F, level width included."""
    return 1 - (np.arctan((gap/2 - x - e) / gamma_w)
                + np.arctan((gap/2 + x + e) / gamma_w)) / np.pi


def thermal_average(func):
    return quad(lambda e: func(e) / (4 * kT * np.cosh(e / (2*kT))**2),
                -30 * kT, 30 * kT, limit=400, points=[0.0])[0]


def G_factor(x):
    return thermal_average(lambda e: smeared(e, x)**2)


def channels(x):
    return (C * D_up**2, 2 * C * D_up * D_dn * F_factor(x),
            C * D_dn**2 * G_factor(x))


lorentz_in_gap = quad(lambda e: gamma_w / np.pi / (e*e + gamma_w**2),
                      -gap/2 - 0.1, gap/2 - 0.1, points=[0.0])[0]
assert abs(smeared(0.0, 0.1) - (1 - lorentz_in_gap)) < 1e-8
for x in (0.0, 0.2, 0.3, 0.5):
    assert abs(F_factor(x) - thermal_average(lambda e: smeared(e, x))) < 1e-7
for d in (0.05, 0.2):
    assert abs(edge_fraction(d, 1e-12) / expit(-d / kT) - 1) < 1e-5
F_mid = F_factor(0.0)
F_tail = gamma_w / np.pi * (2 / (gap/2))
assert abs(F_tail / F_mid - 1) < 0.05
F_heat = 2 * expit(-gap / 2 / kT)

floor, flip_mid, minority_mid = channels(0.0)
alpha_mid = floor + flip_mid + minority_mid
alpha_metal = C * (D_up + D_dn)**2
assert abs(sum(channels(30.0)) / alpha_metal - 1) < 0.01
x_double = brentq(lambda x: sum(channels(x)) - 2 * floor, 0.0, gap / 2)

gyro = g_factor * const.physical_constants['Bohr magneton'][0] / const.hbar
freq = 10e9
mT_per_alpha = 2 * 2 * np.pi * freq / gyro * 1e3

# ---------- effects left out, sized for the example ----------
# The diagonal torque element is the share of one other band with orbital
# elements of order one, for a gapped crystal with inversion symmetry. Without
# that symmetry a larger term, of first order in xi, can appear.
# The flip damping from minority admixture and from magnons is the gain in the
# flip term alone, not the net change of alpha: the same mixing also lowers
# the spin-conserving term.
spacing = 1.0                            # eV, typical distance of bands
t_diag = xi**2 / (2 * spacing)           # eV, diagonal torque element
A_squared = quad(lambda e: (gamma_w / np.pi / (e*e + gamma_w**2))**2,
                 -1, 1, points=[0.0], limit=200)[0]
assert abs(A_squared * 2 * np.pi * gamma_w - 1) < 1e-3
alpha_intra = np.pi / spin * D_up * t_diag**2 * A_squared
admixture = xi**2 * w / 2 * D_dn * (2 / (gap/2))
stiffness, volume = 0.005, 0.045         # eV nm^2, nm^3
magnons = zeta(1.5) * (kT / (4*np.pi*stiffness))**1.5 * volume
k_th = np.sqrt(kT / stiffness)
magnon_quad = volume * k_th**3 / (2*np.pi**2) * quad(
    lambda q: q*q / np.expm1(q*q) if q > 0 else 1.0, 0, 8)[0]
assert abs(magnon_quad / magnons - 1) < 1e-5

print("TESTS ON GRAINS (ratios, ideal value 1)")
print(f"driven energy/torque sum, no gap     {dynamic_ratio[0]:.3f}")
print(f"driven energy/torque sum, gap        {dynamic_ratio[1]:.3f}")
print(f"mean torque sum/formula, no gap      {closed_ratio[0]:.3f}")
print(f"mean torque sum/formula, gap         {closed_ratio[1]:.3f}")
print(f"minority admixture, grain/formula    {admix_grain/admix_formula:.3f}")
print(f"lattice |L|^2/even value, same energy {even_same:.3f}")
print(f"lattice |L|^2/even value, far apart   {even_far:.3f}")
print("EXAMPLE INPUT (rough)")
print(f"spin-orbit energy xi          {xi:.3f} eV")
print(f"minority gap                  {gap:.2f} eV")
print(f"level half-width Gamma        {gamma_w*1e3:.1f} meV")
print(f"lifetime hbar/(2 Gamma)       "
      f"{const.hbar/(2*gamma_w*const.e)*1e15:.1f} fs")
print(f"temperature                   {T_use:.0f} K")
print(f"thermal energy kT             {kT*1e3:.2f} meV")
print(f"D_up, D_dn                    {D_up:.1f}, {D_dn:.1f} 1/eV")
print(f"moment per cell               {moment:.1f} Bohr magnetons")
print(f"spin per cell s               {spin:.2f} hbar")
print(f"orbital weight w              {w:.4f}")
print("RESULTS")
print(f"prefactor C                   {C:.3e} eV^2")
print(f"F at mid-gap                  {F_mid:.4f}")
print(f"F at mid-gap, tail formula    {F_tail:.4f}")
print(f"F at mid-gap, heat only       {F_heat:.2e}")
print(f"flip-channel suppression 1/F  {1/F_mid:.1f}")
print(f"majority floor                {floor:.3e}")
print(f"flip channel, mid-gap         {flip_mid:.3e}")
print(f"minority channel, mid-gap     {minority_mid:.3e}")
print(f"total alpha, mid-gap          {alpha_mid:.3e}")
print(f"total alpha, no gap           {alpha_metal:.3e}")
print(f"total suppression             {alpha_metal/alpha_mid:.1f}")
print(f"suppression bound, even model {alpha_metal/floor:.1f}")
print(f"linewidth 10 GHz, mid-gap     {alpha_mid*mT_per_alpha:.3f} mT")
print(f"linewidth 10 GHz, no gap      {alpha_metal*mT_per_alpha:.3f} mT")
print("x = E_F - gap centre (eV), F, alpha, suppression")
for x in (0.0, 0.1, 0.2, 0.25, 0.3, 0.35, 0.4, 0.5):
    a_x = sum(channels(x))
    print(f"  {x:.2f}  {F_factor(x):.4f}  {a_x:.3e}  {alpha_metal/a_x:.2f}")
print(f"alpha = 2 x floor at distance {(gap/2-x_double)*1e3:.0f} meV from edge")
print("LEFT OUT OF THE MODEL (size estimates)")
print(f"assumed band spacing          {spacing:.1f} eV")
print(f"diagonal torque element       {t_diag*1e3:.2f} meV")
print(f"intraband alpha               {alpha_intra:.2e}")
print(f"intraband alpha/floor         {alpha_intra/floor:.2f}")
print(f"spin-orbit minority admixture {admixture:.4f}")
print(f"its flip damping/floor        {2*admixture:.4f}")
print(f"assumed stiffness, cell       {stiffness*1e3:.1f} meV nm^2, "
      f"{volume:.3f} nm^3")
print(f"thermal magnons per cell      {magnons:.4f}")
print(f"their flip damping/floor      {magnons/spin:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS ON GRAINS (ratios, ideal value 1)
driven energy/torque sum, no gap     1.041
driven energy/torque sum, gap        1.016
mean torque sum/formula, no gap      1.015
mean torque sum/formula, gap         0.989
minority admixture, grain/formula    1.023
lattice |L|^2/even value, same energy 0.973
lattice |L|^2/even value, far apart   1.034
EXAMPLE INPUT (rough)
spin-orbit energy xi          0.070 eV
minority gap                  0.60 eV
level half-width Gamma        10.0 meV
lifetime hbar/(2 Gamma)       32.9 fs
temperature                   300 K
thermal energy kT             25.85 meV
D_up, D_dn                    1.2, 4.0 1/eV
moment per cell               5.0 Bohr magnetons
spin per cell s               2.50 hbar
orbital weight w              0.1333
RESULTS
prefactor C                   2.053e-04 eV^2
F at mid-gap                  0.0218
F at mid-gap, tail formula    0.0212
F at mid-gap, heat only       1.82e-05
flip-channel suppression 1/F  45.8
majority floor                2.956e-04
flip channel, mid-gap         4.299e-05
minority channel, mid-gap     1.613e-06
total alpha, mid-gap          3.402e-04
total alpha, no gap           5.550e-03
total suppression             16.3
suppression bound, even model 18.8
linewidth 10 GHz, mid-gap     0.243 mT
linewidth 10 GHz, no gap      3.965 mT
x = E_F - gap centre (eV), F, alpha, suppression
  0.00  0.0218  3.402e-04  16.32
  0.10  0.0255  3.491e-04  15.90
  0.20  0.0638  4.790e-04  11.59
  0.25  0.1819  9.793e-04  5.67
  0.30  0.5053  2.574e-03  2.16
  0.35  0.8289  4.402e-03  1.26
  0.40  0.9472  5.153e-03  1.08
  0.50  0.9865  5.437e-03  1.02
alpha = 2 x floor at distance 81 meV from edge
LEFT OUT OF THE MODEL (size estimates)
assumed band spacing          1.0 eV
diagonal torque element       2.45 meV
intraband alpha               1.44e-04
intraband alpha/floor         0.49
spin-orbit minority admixture 0.0087
its flip damping/floor        0.0174
assumed stiffness, cell       5.0 meV nm^2, 0.045 nm^3
thermal magnons per cell      0.0310
their flip damping/floor      0.0124
ALL CHECKS PASSED
```
